# Charge Neutrality in Oxides: Unique Fermi Level by Logarithmic Bisection: test program

```python
# Result under test: for noninteracting defects and Fermi-Dirac carriers the
# charge density rho(mu) falls strictly with the Fermi level mu, so neutrality
# has one root, sought by bisection on
#     R(mu) = ln(total positive charge) - ln(total negative charge).
# Logarithms prevent overflow and underflow of the totals, not cancellation:
# where frozen positive and negative charges compensate, R can vanish to
# rounding over a wide range of mu, and bisection can then miss the root.
# mu : Fermi level above the valence band edge (eV);  kT : thermal energy (eV)
# A family is (total density in cm^-3, charges, energies at mu=0 in eV,
# degeneracies). Equilibrium defects list the perfect host site first;
# impurities of frozen total amount have no host entry.
import itertools
import math
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import expit

mp.mp.dps = 40
KB = const.k / const.e
GAP = 4.0
SITES = 5.0e22
U_STEP = 0.05
U = (np.arange(240) + 0.5) * U_STEP
LOG_U_WEIGHT = np.log(4.0 / math.sqrt(math.pi) * U**2 * U_STEP)


def log_sum_exp(values):
    values = np.asarray(values, dtype=float)
    largest = values.max()
    return largest + math.log(np.exp(values - largest).sum())


def band_density(T):
    """Effective density of states, free-electron mass, cm^-3."""
    return 2e-6 * (const.m_e * const.k * T
                   / (2 * math.pi * const.hbar**2))**1.5


def log_fermi(eta):
    """Log of the normalized Fermi-Dirac integral; valid for eta < 100."""
    return log_sum_exp(LOG_U_WEIGHT - np.logaddexp(0.0, U**2 - eta))


def make_family(total, charges, energies, degeneracies):
    return (total, np.array(charges, float), np.array(energies, float),
            np.array(degeneracies, float))


def log_populations(family, mu, kT):
    total, q, energy, g = family
    a = np.log(g) - (energy + q * mu) / kT
    return math.log(total) + a - log_sum_exp(a)


def log_carriers(model, mu):
    T, gap, _ = model
    base = math.log(band_density(T))
    return (base + log_fermi((mu - gap) / (KB * T)),
            base + log_fermi(-mu / (KB * T)))


def log_charge_ratio(model, mu):
    log_n, log_p = log_carriers(model, mu)
    positive, negative = [log_p], [log_n]
    for family in model[2]:
        for q, log_c in zip(family[1],
                            log_populations(family, mu, KB * model[0])):
            if q > 0:
                positive.append(math.log(q) + log_c)
            elif q < 0:
                negative.append(math.log(-q) + log_c)
    return log_sum_exp(positive) - log_sum_exp(negative)


def solve_neutrality(model, tolerance=1e-12):
    T, gap, _ = model
    low, high = 0.0, gap
    expansions = halvings = 0
    step = 10 * KB * T
    while log_charge_ratio(model, low) <= 0:
        low -= step
        step *= 2
        expansions += 1
        if -low / (KB * T) > 100:
            raise ValueError("bracket end beyond the carrier quadrature range")
    step = 10 * KB * T
    while log_charge_ratio(model, high) >= 0:
        high += step
        step *= 2
        expansions += 1
        if (high - gap) / (KB * T) > 100:
            raise ValueError("bracket end beyond the carrier quadrature range")
    while high - low > tolerance:
        middle = 0.5 * (low + high)
        if log_charge_ratio(model, middle) > 0:
            low = middle
        else:
            high = middle
        halvings += 1
    return 0.5 * (low + high), halvings, expansions


def direct_charge(model, mu):
    """Charge density by ordinary arithmetic, for moderate exponents."""
    log_n, log_p = log_carriers(model, mu)
    rho = math.exp(log_p) - math.exp(log_n)
    for total, q, energy, g in model[2]:
        w = g * np.exp(-(energy + q * mu) / (KB * model[0]))
        rho += total * np.dot(q, w) / w.sum()
    return rho


def precise_charge(model, mu):
    """Charge density in 40-digit arithmetic, carriers by polylogarithms."""
    T, gap, families = model
    kT = mp.mpf(KB * T)

    def fermi(eta):
        return -mp.re(mp.polylog(mp.mpf(3) / 2, -mp.exp(eta)))

    rho = band_density(T) * (fermi(-mu / kT) - fermi((mu - gap) / kT))
    for total, q, energy, g in families:
        w = [mp.mpf(float(gj)) * mp.exp(-(mp.mpf(float(ej)) + float(qj) * mu)
             / kT) for qj, ej, gj in zip(q, energy, g)]
        rho += total * sum(float(qj) * wj for qj, wj in zip(q, w)) / sum(w)
    return rho


def verify_root(model, root):
    delta = mp.mpf("1e-10")
    assert precise_charge(model, mp.mpf(root) - delta) > 0
    assert precise_charge(model, mp.mpf(root) + delta) < 0


VO_ENERGIES = np.array([5.8, 1.9, -1.8])
VM_ENERGIES = np.array([4.5, 5.0, 6.0])


def oxide(T, log10_pressure, acceptor=0.0):
    shift = 0.5 * KB * T * math.log(10) * log10_pressure
    families = [
        make_family(SITES, [0, 0, 1, 2], [0, *(VO_ENERGIES + shift)],
                    [1, 1, 2, 1]),
        make_family(SITES, [0, 0, -1, -2], [0, *(VM_ENERGIES - shift)],
                    [1, 1, 2, 1])]
    if acceptor:
        families.append(make_family(acceptor, [0, -1], [0, 0.5], [2, 1]))
    return (T, GAP, families)


def dilute_terms(model, mu):
    """Charges and log densities, no site exclusion, Boltzmann carriers."""
    T, gap, families = model
    kT = KB * T
    base = math.log(band_density(T))
    charges, logs = [1.0, -1.0], [base - mu / kT, base - (gap - mu) / kT]
    for total, q, energy, g in families:
        for qj, ej, gj in zip(q, energy, g):
            if qj != 0:
                charges.append(qj)
                logs.append(math.log(total * gj) - (ej + qj * mu) / kT)
    return np.array(charges), np.array(logs)


# Site populations from explicit enumeration of every configuration.
small = make_family(6, [0, 1, -2], [0, 0.07, 0.25], [1, 2, 1])
kT_small, mu_small = 0.1, 0.06
state_weight = small[3] * np.exp(-(small[2] + small[1] * mu_small) / kT_small)
partition, counts = 0.0, np.zeros(3)
for configuration in itertools.product(range(3), repeat=6):
    weight = math.prod(state_weight[j] for j in configuration)
    partition += weight
    counts += weight * np.bincount(configuration, minlength=3)
assert np.allclose(counts / partition,
                   np.exp(log_populations(small, mu_small, kT_small)),
                   rtol=1e-11)

# Carrier sum against adaptive quadrature of the defining integral.
fermi_error = 0.0
for eta in (-20.0, -3.0, 0.0, 4.0, 12.0):
    upper = math.sqrt(max(eta, 0.0) + 45.0)
    integral = quad(lambda u: 4 / math.sqrt(math.pi) * u * u
                    * expit(eta - u * u), 0, upper,
                    epsabs=0, epsrel=1e-11, limit=300)[0]
    fermi_error = max(fermi_error, abs(math.exp(log_fermi(eta)) / integral - 1))
assert fermi_error < 1e-9

# Slope of the charge density: finite difference against charge variance.
mixed = make_family(1e20, [0, 1, 2, -1], [0, -0.25, -0.5, 0.35], [1, 2, 1, 2])
mixed_model = (1300.0, 0.5, [mixed])
kT = KB * 1300.0
mu_test, h = 0.3, 1e-5
difference_slope = (direct_charge(mixed_model, mu_test + h)
                    - direct_charge(mixed_model, mu_test - h)) / (2 * h)
w = mixed[3] * np.exp(-(mixed[2] + mixed[1] * mu_test) / kT)
prob = w / w.sum()
variance = np.dot(mixed[1]**2, prob) - np.dot(mixed[1], prob)**2
carrier_slope = sum(float(-mp.re(mp.polylog(0.5, -mp.exp(eta))))
                    for eta in (-mu_test / kT, (mu_test - 0.5) / kT))
variance_slope = -(1e20 * variance + band_density(1300.0) * carrier_slope) / kT
assert abs(difference_slope / variance_slope - 1) < 1e-6

# Random systems: one sign change of rho, at the root found by bisection.
rng = np.random.default_rng(7)
random_count = 30
expanded_count = 0
for _ in range(random_count):
    T = rng.uniform(1000, 1800)
    donor = make_family(SITES, [0, 0, 1, 2],
                        [0, rng.uniform(1, 5), rng.uniform(0, 3),
                         rng.uniform(-1, 1)], [1, 1, 2, 1])
    vacancy = make_family(SITES, [0, 0, -1, -2],
                          [0, rng.uniform(1, 5), rng.uniform(2.5, 5),
                           rng.uniform(4, 7)], [1, 1, 2, 1])
    sign = rng.choice([-1, 1])
    level = rng.uniform(0.1, 3.9)
    dopant = make_family(10**rng.uniform(16, 20), [0, sign],
                         [0, -sign * level], [2, 1])
    system = (T, GAP, [donor, vacancy, dopant])
    grid = np.linspace(-1, GAP + 1, 301)
    rho = np.array([direct_charge(system, mu) for mu in grid])
    assert np.all(np.diff(rho) <= 1e-12 * np.abs(rho).max())
    changes = np.flatnonzero((rho[:-1] > 0) & (rho[1:] <= 0))
    assert len(changes) == 1 and rho[0] > 0 and rho[-1] < 0
    root, _, expansions = solve_neutrality(system)
    expanded_count += expansions > 0
    assert grid[changes[0]] - 1e-9 <= root <= grid[changes[0] + 1] + 1e-9

# Worked oxide, with independent high-precision verification of each root.
T = 1300.0
kT = KB * T
cases = [("reference pressure", oxide(T, 0)),
         ("1e-20 of reference", oxide(T, -20)),
         ("acceptor doped, reference pressure", oxide(T, 0, 1e18))]
results = []
for label, model in cases:
    root, halvings, _ = solve_neutrality(model)
    verify_root(model, root)
    assert halvings == math.ceil(math.log2(GAP / 1e-12))
    log_n, log_p = log_carriers(model, root)
    vo = np.exp(log_populations(model[2][0], root, kT))
    vm = np.exp(log_populations(model[2][1], root, kT))
    ionized = (math.exp(log_populations(model[2][2], root, kT)[1])
               if len(model[2]) == 3 else 0.0)
    results.append((label, root, math.exp(log_n), math.exp(log_p),
                    vo, vm, ionized, halvings))


def electron_exponent(center):
    logs = []
    for x in (center - 0.25, center + 0.25):
        model = oxide(T, x)
        logs.append(log_carriers(model, solve_neutrality(model)[0])[0])
    return (logs[1] - logs[0]) / (0.5 * math.log(10))


exponent_pairs = electron_exponent(0)
exponent_reduced = electron_exponent(-20)
assert abs(exponent_pairs + 1 / 4) < 0.01
assert abs(exponent_reduced + 1 / 6) < 0.01

# Dilute neutrality as a polynomial, and the interval from a single guess.
reference_model = cases[0][1]
mu_ref = 2.0
charges, logs = dilute_terms(reference_model, mu_ref)
coefficients = np.zeros(5)
for q, log_c in zip(charges, logs):
    coefficients[2 - int(q)] += q * math.exp(log_c)
roots = np.roots(coefficients)
positive_roots = [r.real for r in roots
                  if abs(r.imag) < 1e-9 * abs(r) and r.real > 0]
assert len(positive_roots) == 1
dilute_root = mu_ref - kT * math.log(positive_roots[0])
assert abs(dilute_root - results[0][1]) < 1e-6
guess_data = []
for guess in (0.3, 1.0, 1.8, 2.5, 3.7):
    q, logs = dilute_terms(reference_model, guess)
    ratio = (log_sum_exp(np.log(q[q > 0]) + logs[q > 0])
             - log_sum_exp(np.log(-q[q < 0]) + logs[q < 0]))
    ends = sorted((guess + kT * ratio / 4, guess + kT * ratio / 2))
    assert ends[0] - 1e-9 <= dilute_root <= ends[1] + 1e-9
    guess_data.append((guess, ratio, ends))

# Arithmetic stress at 20 K: direct exponentials against logarithms.
cold = oxide(20.0, 0)
cold_root = solve_neutrality(cold)[0]
verify_root(cold, cold_root)
cold_grid = np.linspace(0, GAP, 4001)
with np.errstate(all="ignore"):
    naive = np.array([np.dot(q, np.exp(logs - math.log(SITES)) * SITES)
                      for q, logs in (dilute_terms(cold, mu)
                                      for mu in cold_grid)])
false_zeros = cold_grid[naive == 0]
assert np.isinf(naive[0])
assert false_zeros[-1] - false_zeros[0] > 0.1
assert false_zeros[0] < cold_root < false_zeros[-1]
cold_ratio_edge = log_charge_ratio(cold, false_zeros[0])
assert cold_ratio_edge > 1

# Degenerate stress: the root lies above the conduction band edge.
heavy = (T, GAP, [make_family(1e21, [0, 1], [0, -3.95], [2, 1])])
heavy_root, _, heavy_expansions = solve_neutrality(heavy)
verify_root(heavy, heavy_root)
assert heavy_root > GAP and heavy_expansions > 0

print(f"temperature {T:.0f} K, kT = {kT:.6f} eV, gap = {GAP:.1f} eV")
print(f"sites per sublattice = {SITES:.2e} cm^-3")
print(f"band density Nc = Nv = {band_density(T):.4e} cm^-3")
print("O vacancy energies at mu=0, q=0,+1,+2 (eV):", VO_ENERGIES)
print("M vacancy energies at mu=0, q=0,-1,-2 (eV):", VM_ENERGIES)
print("degeneracies for |q|=0,1,2 (both vacancies):",
      reference_model[2][0][3][1:])
print(f"oxygen potential shift at 1e-20 = {-10*kT*math.log(10):.4f} eV")
acceptor_family = cases[2][1][2][2]
print(f"acceptor total = {acceptor_family[0]:.2e} cm^-3, "
      f"level = {acceptor_family[2][1]:.2f} eV")
print("acceptor degeneracies, neutral and ionized:", acceptor_family[3])
for label, root, n, p, vo, vm, ionized, halvings in results:
    print(f"[{label}] Fermi level = {root:.6f} eV, halvings = {halvings}")
    print(f"  n = {n:.4e}, p = {p:.4e} cm^-3")
    print(f"  O vacancy q=0,+1,+2: {vo[1]:.4e} {vo[2]:.4e} {vo[3]:.4e} cm^-3")
    print(f"  M vacancy q=0,-1,-2: {vm[1]:.4e} {vm[2]:.4e} {vm[3]:.4e} cm^-3")
    if ionized:
        print(f"  ionized acceptors = {ionized:.4e} cm^-3")
print(f"exponent of n in pressure, reference: {exponent_pairs:.5f}")
print(f"exponent of n in pressure, 1e-20: {exponent_reduced:.5f}")
print(f"dilute polynomial root = {dilute_root:.6f} eV, "
      f"positive roots = {len(positive_roots)}")
for guess, ratio, ends in guess_data:
    print(f"guess {guess:.1f} eV: R = {ratio:.4f}, "
          f"interval {ends[0]:.4f} to {ends[1]:.4f} eV")
print(f"slope test: difference {difference_slope:.6e}, "
      f"variance {variance_slope:.6e} cm^-3/eV")
print(f"largest relative carrier quadrature error = {fermi_error:.1e}")
print(f"random systems = {random_count}, expanded brackets = {expanded_count}")
print(f"20 K: kT = {KB*20:.6f} eV, root = {cold_root:.6f} eV")
print(f"20 K: direct sum of dilute charges at mu=0 = {naive[0]} cm^-3")
print(f"20 K: false zeros from {false_zeros[0]:.3f} "
      f"to {false_zeros[-1]:.3f} eV")
print(f"20 K: R at lower false zero = {cold_ratio_edge:.3f}")
print(f"heavy donors: total = {heavy[2][0][0]:.2e} cm^-3, "
      f"level = {-heavy[2][0][2][1]:.2f} eV")
print(f"heavy donors: root = {heavy_root:.6f} eV, "
      f"expansions = {heavy_expansions}")
print("finished without a failed check")
```

Running it gives:

```
temperature 1300 K, kT = 0.112025 eV, gap = 4.0 eV
sites per sublattice = 5.00e+22 cm^-3
band density Nc = Nv = 2.2636e+20 cm^-3
O vacancy energies at mu=0, q=0,+1,+2 (eV): [ 5.8  1.9 -1.8]
M vacancy energies at mu=0, q=0,-1,-2 (eV): [4.5 5.  6. ]
degeneracies for |q|=0,1,2 (both vacancies): [1. 2. 1.]
oxygen potential shift at 1e-20 = -2.5795 eV
acceptor total = 1.00e+18 cm^-3, level = 0.50 eV
acceptor degeneracies, neutral and ionized: [2. 1.]
[reference pressure] Fermi level = 1.950137 eV, halvings = 42
  n = 2.5585e+12, p = 6.2317e+12 cm^-3
  O vacancy q=0,+1,+2: 1.6361e+00 1.1857e+08 3.6036e+14 cm^-3
  M vacancy q=0,-1,-2: 1.7930e+05 1.5012e+11 3.6212e+14 cm^-3
[1e-20 of reference] Fermi level = 3.020674 eV, halvings = 42
  n = 3.6156e+16, p = 4.4096e+08 cm^-3
  O vacancy q=0,+1,+2: 1.6361e+10 8.3900e+13 1.8043e+16 cm^-3
  M vacancy q=0,-1,-2: 1.7930e-05 2.1215e+05 7.2322e+12 cm^-3
[acceptor doped, reference pressure] Fermi level = 1.544892 eV, halvings = 42
  n = 6.8700e+10, p = 2.3208e+14 cm^-3
  O vacancy q=0,+1,+2: 1.6361e+00 4.4157e+09 4.9980e+17 cm^-3
  M vacancy q=0,-1,-2: 1.7930e+05 4.0309e+09 2.6109e+11 cm^-3
  ionized acceptors = 9.9982e+17 cm^-3
exponent of n in pressure, reference: -0.24925
exponent of n in pressure, 1e-20: -0.16683
dilute polynomial root = 1.950137 eV, positive roots = 1
guess 0.3 eV: R = 49.7738, interval 1.6940 to 3.0880 eV
guess 1.0 eV: R = 30.9742, interval 1.8675 to 2.7349 eV
guess 1.8 eV: R = 5.3440, interval 1.9497 to 2.0993 eV
guess 2.5 eV: R = -18.8633, interval 1.4434 to 1.9717 eV
guess 3.7 eV: R = -51.6162, interval 0.8088 to 2.2544 eV
slope test: difference -1.342068e+21, variance -1.342068e+21 cm^-3/eV
largest relative carrier quadrature error = 1.0e-15
random systems = 30, expanded brackets = 0
20 K: kT = 0.001723 eV, root = 1.992904 eV
20 K: direct sum of dilute charges at mu=0 = inf cm^-3
20 K: false zeros from 1.543 to 2.357 eV
20 K: R at lower false zero = 691.797
heavy donors: total = 1.00e+21 cm^-3, level = 3.95 eV
heavy donors: root = 4.024250 eV, expansions = 1
finished without a failed check
```
